# An electron released on one site of a chain in a field: a program that tests the result

```python
"""
Result under test: an electron released on one site of a nearest-neighbour
chain (bandwidth W, spacing a) in a static field E keeps its centroid fixed,
while its rms width is  W/(sqrt(2) e E) * |sin(pi t / T_B)|,  T_B = h/(e E a).
Band energy: -(W/2) cos(k a); potential energy of the electron: +e E x.
Units inside the program: eV, nm, fs; the field is in V/nm, so that
field * length is an energy in eV.  The example is a GaAs/AlGaAs-like
superlattice whose lowest miniband supplies W.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import jv

hbar = const.hbar / const.e * 1e15                      # eV fs
well, barrier, height = 8.0, 2.0, 0.25                  # nm, nm, eV
mass, barrier_mass = 0.067, 0.09                        # units of m_e
field_kv_cm = 10.0
field = field_kv_cm * 1e5 * 1e-9                        # V/nm
a = well + barrier
kin = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18   # eV nm^2


# ---------- miniband of the periodic square-well potential ----------
def plane_waves(cutoff):
    return 2 * np.pi / a * np.arange(-cutoff, cutoff + 1)


def bloch_hamiltonian(k, cutoff):
    """Stack of plane-wave Hamiltonians; a well is centred at x = 0."""
    k = np.atleast_1d(k)
    index = np.arange(-cutoff, cutoff + 1)
    diff = index[:, None] - index[None, :]
    potential = height * barrier / a * np.sinc(diff * barrier / a)
    potential = potential * np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = kin * (k[:, None] + plane_waves(cutoff))**2
    return potential + kinetic[:, :, None] * np.eye(len(index))


def miniband_width(cutoff):
    levels = np.linalg.eigvalsh(bloch_hamiltonian([0.0, np.pi / a], cutoff))
    return levels[1, 0] - levels[0, 0]


def width_from_matching(mass_in_barrier):
    """Bandwidth from wavefunction matching at the interfaces."""
    def cos_ka(energy):
        q = np.sqrt(energy / kin)
        kappa = np.sqrt((height - energy) / kin * mass_in_barrier / mass)
        r = kappa * mass / (q * mass_in_barrier)
        return (np.cos(q * well) * np.cosh(kappa * barrier)
                + 0.5 * (r - 1 / r) * np.sin(q * well) * np.sinh(kappa * barrier))
    grid = np.linspace(1e-4, 0.9 * height, 2000)
    values = np.array([cos_ka(e) for e in grid])
    edges = []
    for level in (1.0, -1.0):
        i = np.argmax(values < level)
        edges.append(brentq(lambda e: cos_ka(e) - level, grid[i - 1], grid[i]))
    return edges[1] - edges[0]


cutoff = 20
W = miniband_width(cutoff)
cutoff_shift = miniband_width(30) - W
W_matching = width_from_matching(mass)
assert abs(W - W_matching) < 5e-6
assert abs(cutoff_shift) < 5e-6
W_heavy = width_from_matching(barrier_mass)

period = 2 * np.pi * hbar / (field * a)
omega = 2 * np.pi / period
max_rms = W / (np.sqrt(2) * field)

# ---------- exact dynamics on the chain ----------
half = 40
sites = np.arange(-half, half + 1)
home = (sites == 0).astype(float)


def chain(harmonics, f):
    """harmonics[m-1] multiplies cos(m k a) in the band energy."""
    h = np.diag(f * a * sites)
    for m, amp in enumerate(harmonics, start=1):
        h = h + amp / 2 * (np.eye(len(sites), k=m) + np.eye(len(sites), k=-m))
    return h


def evolve(start, times, harmonics, f):
    energy, vec = np.linalg.eigh(chain(harmonics, f))
    phases = np.exp(-1j * np.outer(energy, times) / hbar)
    return vec @ (phases * (vec.T @ start)[:, None])


def moments(psi):
    prob = np.abs(psi)**2
    mean = (sites * a) @ prob
    var = (sites * a)**2 @ prob - mean**2
    return mean, np.sqrt(np.maximum(var, 0))


cosine = [-W / 2]
for factor in (0.5, 1.0, 5.0):                          # weak to strong field
    f = factor * field
    t = np.linspace(0, 2 * np.pi * hbar / (f * a), 41)
    mean, rms = moments(evolve(home, t, cosine, f))
    law = W / (np.sqrt(2) * f) * np.abs(np.sin(f * a * t / (2 * hbar)))
    assert np.max(np.abs(mean)) < 1e-8
    assert np.allclose(rms, law, atol=1e-4)

fractions = np.array([0, 0.125, 0.25, 0.375, 0.5, 0.75, 1.0])
times = fractions * period
psi = evolve(home, times, cosine, field)
mean_example, rms_example = moments(psi)
z = W / (field * a) * np.sin(omega * times / 2)
assert np.allclose(np.abs(psi)**2, jv(sites[:, None], z[None, :])**2, atol=1e-9)

# Zero field: ballistic spreading
t_free = np.array([100.0, 300.0])
speed = W * a / (2 * np.sqrt(2) * hbar)                 # nm/fs
assert np.allclose(moments(evolve(home, t_free, cosine, 0.0))[1], speed * t_free,
                   rtol=1e-7)

# Semiclassical ensemble: integrate the group velocity along each trajectory
k_start = 2 * np.pi / a * np.arange(32) / 32
nodes, weights = np.polynomial.legendre.leggauss(24)


def trajectory_displacements(t):
    s = (nodes + 1) * t / 2
    k = k_start[:, None] - field * s / hbar
    return (W * a / (2 * hbar) * np.sin(k * a)) @ weights * t / 2


for i, t in enumerate(times):
    x = trajectory_displacements(t)
    assert abs(x.mean() - mean_example[i]) < 1e-8
    assert abs(np.sqrt(np.mean(x**2)) - rms_example[i]) < 1e-4
fourth_exact = sites**4 @ np.abs(psi[:, 4])**2
fourth_ensemble = np.mean((trajectory_displacements(period / 2) / a)**4)
assert np.isclose(fourth_ensemble, 3 * z[4]**4 / 8, rtol=1e-8)
assert np.isclose(fourth_exact, 3 * z[4]**4 / 8 + z[4]**2 / 2, rtol=1e-8)

# Contrast: a broad packet has neighbour coherence and its centroid moves
packet = np.exp(-sites**2 / (4 * 5.0**2))
packet /= np.linalg.norm(packet)
coherence = packet[1:] @ packet[:-1]
packet_mean, packet_rms = moments(evolve(packet, times, cosine, field))
assert np.allclose(packet_mean, -W * coherence / (2 * field)
                   * (1 - np.cos(omega * times)), atol=1e-6)

# ---------- neglected: true shape of the miniband ----------
k_mesh = -np.pi / a + 2 * np.pi / a * np.arange(64) / 64
levels, vectors = np.linalg.eigh(bloch_hamiltonian(k_mesh, cutoff))
harmonics = [2 * np.mean(levels[:, 0] * np.cos(m * k_mesh * a)) for m in range(1, 7)]
t_scan = np.linspace(0, period, 401)
mean_full, rms_full = moments(evolve(home, t_scan, harmonics, field))
law_full = np.sqrt(2 * sum(amp**2 * np.sin(m * omega * t_scan / 2)**2
                           for m, amp in enumerate(harmonics, start=1))) / field
assert np.max(np.abs(mean_full)) < 1e-8
assert np.allclose(rms_full, law_full, atol=1e-4)

# ---------- neglected: extent of the site orbital ----------
G = plane_waves(cutoff)
orbital_var = 0.0
for k, e, u in zip(k_mesh, levels, vectors):
    slope = u[:, 1:].T @ (2 * kin * (k + G) * u[:, 0])
    orbital_var += np.sum((slope / (e[1:] - e[0]))**2) / len(k_mesh)
gap = np.min(levels[:, 1] - levels[:, 0])
total_max = np.sqrt(max_rms**2 + orbital_var)

x = np.arange(-1600, 1600) * 0.2                        # one 64-cell ring, nm
lowest = vectors[:, :, 0].T
lowest = lowest * np.sign(lowest.sum(axis=0))           # Bloch wave positive at x=0
site_sum = np.exp(-1j * np.outer(k_mesh, sites * a)) @ psi[:, 4]
wave = (np.exp(1j * np.outer(x, G)) @ lowest * np.exp(1j * np.outer(x, k_mesh))) @ site_sum
density = np.abs(wave)**2 / np.sum(np.abs(wave)**2)
real_space_rms = np.sqrt(density @ x**2 - (density @ x)**2)
assert np.isclose(real_space_rms, total_max, rtol=1e-3)


# ---------- neglected: mixing with and tunnelling to higher minibands ----------
def population_outside(steps, small_cutoff=8):
    """Largest population outside the lowest miniband in one Bloch period,
    averaged over start values of k, after the field is switched on suddenly."""
    dt = period / steps
    dk = 2 * np.pi / a / steps
    total = np.zeros(steps)
    starts = -np.pi / a + 2 * np.pi / a * (np.arange(16) + 0.5) / 16
    for k0 in starts:
        mid_e, mid_u = np.linalg.eigh(
            bloch_hamiltonian(k0 - (np.arange(steps) + 0.5) * dk, small_cutoff))
        end_u = np.linalg.eigh(
            bloch_hamiltonian(k0 - np.arange(steps + 1) * dk, small_cutoff))[1]
        c = end_u[0, :, 0].astype(complex)
        for j in range(steps):
            c = mid_u[j] @ (np.exp(-1j * mid_e[j] * dt / hbar) * (mid_u[j].T @ c))
            total[j] += 1 - abs(end_u[j + 1, :, 0] @ c)**2
    return np.max(total) / len(starts)


outside_coarse = population_outside(300)
outside = population_outside(600)
assert abs(outside - outside_coarse) < 0.03 * outside
assert 0 < outside < 4 * field**2 * orbital_var / gap**2   # first-order bound


# ---------- neglected: scattering ----------
def scattered_rms(tau, t):
    """Velocity correlation decays with the scattering time tau;
    collisions are taken to spread k evenly over the whole zone."""
    integral = quad(lambda s: (t - s) * np.cos(omega * s) * np.exp(-s / tau), 0, t)[0]
    return np.sqrt(2 * speed**2 * integral)


def density_matrix_rms(tau, t, steps=600):
    """Chain whose coherences between different sites decay at rate 1/tau."""
    dt = t / steps
    energy, vec = np.linalg.eigh(chain(cosine, field))
    step = (vec * np.exp(-1j * energy * dt / hbar)) @ vec.T
    decay = np.full((len(sites), len(sites)), np.exp(-dt / (2 * tau)))
    np.fill_diagonal(decay, 1.0)
    rho = np.outer(home, home).astype(complex)
    for _ in range(steps):
        rho = decay * (step @ (decay * rho) @ step.conj().T)
    prob = np.real(np.diag(rho))
    return np.sqrt(prob @ (sites * a)**2 - (prob @ (sites * a))**2)


scattering = []
for tau in (1000.0, 200.0):
    row = [scattered_rms(tau, t) for t in (period / 2, period)]
    direct = [density_matrix_rms(tau, t) for t in (period / 2, period)]
    assert np.allclose(row, direct, rtol=1e-3)
    scattering.append((tau, row))

# ---------- output ----------
print(f"well, barrier, period a: {well:.1f}, {barrier:.1f}, {a:.1f} nm")
print(f"barrier height: {height:.2f} eV; mass: {mass:.3f} m_e")
print(f"field E: {field_kv_cm:.1f} kV/cm")
print(f"bandwidth W (plane waves): {W*1e3:.3f} meV")
print(f"W from interface matching: {W_matching*1e3:.3f} meV")
print(f"shift of W, cutoff 20 to 30: {cutoff_shift*1e3:.5f} meV")
print(f"energy drop per site eEa: {field*a*1e3:.3f} meV")
print(f"Bloch period T_B: {period:.1f} fs")
print(f"W/(eE): {W/field:.2f} nm")
print(f"maximum rms width W/(sqrt2 eE): {max_rms:.2f} nm = {max_rms/a:.3f} sites")
print(f"zero-field spreading speed: {speed:.4f} nm/fs")
for frac, m, r in zip(fractions, mean_example, rms_example):
    print(f"t/T_B = {frac:.3f}: |centroid| = {abs(m):.3f} nm, rms = {r:.2f} nm")
print(f"Bessel argument z at T_B/2: {z[4]:.3f}")
for n in range(4):
    print(f"probability on site {n} at T_B/2: {abs(psi[half+n, 4])**2:.4f}")
print(f"fourth moment at T_B/2, exact: {fourth_exact:.3f} a^4")
print(f"fourth moment at T_B/2, ensemble: {fourth_ensemble:.3f} a^4")
print(f"broad packet: initial rms {packet_rms[0]:.2f} nm, coherence C {coherence:.4f}")
print(f"broad packet at T_B/2: centroid {packet_mean[4]:.2f} nm, rms {packet_rms[4]:.2f} nm")
print("miniband harmonics A1, A2, A3: "
      + ", ".join(f"{h*1e3:.3f}" for h in harmonics[:3]) + " meV")
print(f"maximum rms with true miniband shape: {rms_full.max():.2f} nm")
print(f"rms extent of site orbital (Wannier function): {np.sqrt(orbital_var):.2f} nm")
print(f"maximum rms of cosine band including orbital: {total_max:.2f} nm")
print(f"same from real-space wavefunction with cosine-band amplitudes: {real_space_rms:.2f} nm")
print(f"smallest gap to second miniband: {gap*1e3:.1f} meV")
print(f"largest population outside miniband in one T_B: {outside:.2e}")
print(f"W with barrier mass {barrier_mass:.2f} m_e: {W_heavy*1e3:.2f} meV")
print(f"maximum rms with that W: {W_heavy/(np.sqrt(2)*field):.2f} nm")
for tau, row in scattering:
    print(f"scattering time {tau:.0f} fs: rms {row[0]:.2f} nm at T_B/2, {row[1]:.2f} nm at T_B")
print("every check passed")
```

Output:

```
well, barrier, period a: 8.0, 2.0, 10.0 nm
barrier height: 0.25 eV; mass: 0.067 m_e
field E: 10.0 kV/cm
bandwidth W (plane waves): 26.404 meV
W from interface matching: 26.405 meV
shift of W, cutoff 20 to 30: 0.00030 meV
energy drop per site eEa: 10.000 meV
Bloch period T_B: 413.6 fs
W/(eE): 26.40 nm
maximum rms width W/(sqrt2 eE): 18.67 nm = 1.867 sites
zero-field spreading speed: 0.1418 nm/fs
t/T_B = 0.000: |centroid| = 0.000 nm, rms = 0.00 nm
t/T_B = 0.125: |centroid| = 0.000 nm, rms = 7.14 nm
t/T_B = 0.250: |centroid| = 0.000 nm, rms = 13.20 nm
t/T_B = 0.375: |centroid| = 0.000 nm, rms = 17.25 nm
t/T_B = 0.500: |centroid| = 0.000 nm, rms = 18.67 nm
t/T_B = 0.750: |centroid| = 0.000 nm, rms = 13.20 nm
t/T_B = 1.000: |centroid| = 0.000 nm, rms = 0.00 nm
Bessel argument z at T_B/2: 2.640
probability on site 0 at T_B/2: 0.0134
probability on site 1 at T_B/2: 0.2110
probability on site 2 at T_B/2: 0.2149
probability on site 3 at T_B/2: 0.0590
fourth moment at T_B/2, exact: 21.713 a^4
fourth moment at T_B/2, ensemble: 18.227 a^4
broad packet: initial rms 50.00 nm, coherence C 0.9950
broad packet at T_B/2: centroid -26.27 nm, rms 50.00 nm
miniband harmonics A1, A2, A3: -12.938, 1.401, -0.250 meV
maximum rms with true miniband shape: 18.30 nm
rms extent of site orbital (Wannier function): 2.46 nm
maximum rms of cosine band including orbital: 18.83 nm
same from real-space wavefunction with cosine-band amplitudes: 18.83 nm
smallest gap to second miniband: 75.4 meV
largest population outside miniband in one T_B: 3.26e-03
W with barrier mass 0.09 m_e: 21.62 meV
maximum rms with that W: 15.29 nm
scattering time 1000 fs: rms 18.65 nm at T_B/2, 11.40 nm at T_B
scattering time 200 fs: rms 18.28 nm at T_B/2, 20.87 nm at T_B
every check passed
```
